# The (-111) and (111) X-ray Peaks of Monoclinic Hafnia: a program that tests the result

```python
"""
Result under test: powder peak angles of a monoclinic crystal,
  1/d^2 = [h^2/a^2 + l^2/c^2 - 2 h l cos(beta)/(a c)]/sin(beta)^2 + k^2/b^2,
  two_theta = 2 arcsin(wavelength / (2 d)),
for the (-111) and (111) planes of monoclinic hafnia.
a, b, c: cell lengths (angstrom); beta: angle between a and c;
h, k, l: plane indices; d: plane spacing; two_theta: scattering angle.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

a, b, c, beta_deg = 5.12, 5.17, 5.29, 99.2
beta = np.radians(beta_deg)
table = const.physical_constants
x_unit_name = next(n for n in ("Copper x unit", "Cu x unit") if n in table)
# The copper K-alpha-1 line is 1537.400 copper x units by definition.
wavelength = 1537.400 * table[x_unit_name][0] * 1e10
photon_energy = const.h * const.c / (wavelength * 1e-10) / const.e


def inverse_d2(hkl, cell=(a, b, c, beta)):
    h, k, l = hkl
    la, lb, lc, ang = cell
    in_plane = h**2 / la**2 + l**2 / lc**2 - 2*h*l*np.cos(ang) / (la*lc)
    return in_plane / np.sin(ang)**2 + k**2 / lb**2


def bragg(d, wave=wavelength):
    return np.degrees(2 * np.arcsin(wave / (2 * d)))


def peak(hkl, cell=(a, b, c, beta)):
    return bragg(inverse_d2(hkl, cell)**-0.5)


planes = {"(-111)": (-1, 1, 1), "(111)": (1, 1, 1)}
d = {name: inverse_d2(hkl)**-0.5 for name, hkl in planes.items()}
angle = {name: bragg(d[name]) for name in planes}

# Direct geometry: distance from the origin to the plane of the intercepts,
# then whole wavelengths of path difference along each cell edge.
edges = np.array([[a, 0, 0], [0, b, 0],
                  [c * np.cos(beta), 0, c * np.sin(beta)]])
for name, hkl in planes.items():
    p = edges / np.array(hkl)[:, None]
    normal = np.cross(p[1] - p[0], p[2] - p[0])
    normal /= np.linalg.norm(normal)
    normal *= np.sign(normal @ p[0])
    assert abs(normal @ p[0] - d[name]) < 1e-10
    along = np.cross(normal, [0.3, 0.5, 0.8])
    along /= np.linalg.norm(along)
    theta = np.radians(angle[name]) / 2
    k_in = (np.cos(theta) * along - np.sin(theta) * normal) / wavelength
    k_out = (np.cos(theta) * along + np.sin(theta) * normal) / wavelength
    assert np.allclose(edges @ (k_out - k_in), hkl, atol=1e-10)

# Reciprocal vectors by matrix inversion, against their closed forms.
recip = np.linalg.inv(edges).T
a_star2 = 1 / (a * np.sin(beta))**2
b_star2 = 1 / b**2
c_star2 = 1 / (c * np.sin(beta))**2
cross_term = -2 * np.cos(beta) / (a * c * np.sin(beta)**2)
assert np.allclose(np.sum(recip**2, axis=1), [a_star2, b_star2, c_star2])
assert abs(2 * recip[0] @ recip[2] - cross_term) < 1e-12
g_plus, g_minus = recip.sum(axis=0), recip[1] + recip[2] - recip[0]
assert abs(g_plus @ g_plus - g_minus @ g_minus - 2 * cross_term) < 1e-12

# Merging at a right angle, and exchange of labels for the acute angle.
right = (a, b, c, np.pi / 2)
acute = (a, b, c, np.pi - beta)
assert abs(peak((1, 1, 1), right) - peak((-1, 1, 1), right)) < 1e-9
assert abs(peak((1, 1, 1), acute) - angle["(-111)"]) < 1e-9

# Every reflection between 27 and 33 degrees, from the inverted matrix.
found = set()
for hkl in product(range(-4, 5), repeat=3):
    size = np.linalg.norm(np.array(hkl) @ recip)
    if 0 < size < 2 / wavelength and 27 < bragg(1 / size) < 33:
        found.add(hkl)
assert found == set(product((-1, 1), repeat=3))

# Four hafnium atoms of the cell; rough typical fractional coordinates.
x, y, z = 0.276, 0.040, 0.208
hafnium = np.array([[x, y, z], [-x, -y, -z],
                    [-x, y + 0.5, 0.5 - z], [x, 0.5 - y, z + 0.5]])
hf_sum = {n: abs(np.exp(2j * np.pi * hafnium @ np.array(hkl)).sum())
          for n, hkl in planes.items()}
oxygen_bound = 8 * 8 / 72  # eight oxygens, in units of one hafnium
assert min(hf_sum.values()) > oxygen_bound

# Rounding of the cell data: all corners of the rounding box.
rounding = {}
for name, hkl in planes.items():
    corners = [peak(hkl, (a + 0.005*s, b + 0.005*t, c + 0.005*u,
                          beta + np.radians(0.05*v)))
               for s, t, u, v in product((-1, 1), repeat=4)]
    rounding[name] = max(abs(np.array(corners) - angle[name]))
for name, quoted in (("(-111)", 28.4), ("(111)", 31.6)):
    assert abs(angle[name] - quoted) < 0.05 + rounding[name]

# Width from finite thickness, for planes parallel to the film surface,
# against an explicit sum over planes.
half_x = brentq(lambda t: np.sin(t) / t - 0.5**0.5, 0.5, 2.5)
shape_factor = 2 * half_x / np.pi


def size_width(length, two_theta):
    cosine = np.cos(np.radians(two_theta / 2))
    return np.degrees(shape_factor * wavelength / (length * cosine))


thickness_nm = 10.0
width = {n: size_width(10 * thickness_nm, angle[n]) for n in planes}
for name in planes:
    count = round(10 * thickness_nm / d[name])

    def above_half(two_theta):
        phase = 4*np.pi*d[name]*np.sin(np.radians(two_theta/2))/wavelength
        total = np.exp(1j * phase * np.arange(count)).sum()
        return abs(total / count)**2 - 0.5

    top = angle[name]
    summed = (brentq(above_half, top, top + 0.85)
              - brentq(above_half, top - 0.85, top))
    assert abs(summed / size_width(count * d[name], top) - 1) < 0.01

# Polar orthorhombic phase; rough typical cell lengths.
ortho = (5.24, 5.01, 5.05, np.pi / 2)
ortho_peak = peak((1, 1, 1), ortho)
assert angle["(-111)"] < ortho_peak < angle["(111)"]
gap = angle["(111)"] - ortho_peak
limit_nm = size_width(10.0, angle["(111)"]) / gap

# Other neglected effects.
wave_2 = 1.5444  # rough K-alpha-2 wavelength, angstrom
strain, expansion, warming = 0.005, 6e-6, 60.0
alpha2 = {n: bragg(d[n], wave_2) - angle[n] for n in planes}
strained = {n: bragg(d[n] * (1 + strain)) - angle[n] for n in planes}
warmed = {n: bragg(d[n] * (1 + expansion*warming)) - angle[n]
          for n in planes}

# Refraction at grazing incidence, following one ray through the surface.
# Rough estimate: all electrons count as free, which makes delta somewhat
# too large, and reflection from a layer under the film is left out.
volume = abs(np.linalg.det(edges))
electrons = 4 * (72 + 2 * 8)
r_e = table["classical electron radius"][0] * 1e10
delta = r_e * wavelength**2 * electrons / (2 * np.pi * volume)
index = 1 - delta
incidence_deg = 0.5
incidence = np.radians(incidence_deg)
inside = np.arccos(np.cos(incidence) / index)
short_form = np.degrees(incidence - np.sqrt(incidence**2 - 2 * delta))
refracted = {}
for name in planes:
    turn = np.radians(bragg(d[name], wavelength / index))
    leaving = np.arccos(index * np.cos(turn - inside))
    refracted[name] = np.degrees(incidence + leaving) - angle[name]
    assert abs(refracted[name] / short_form - 1) < 0.03

print(f"cell lengths a, b, c: {a:.2f}, {b:.2f}, {c:.2f} angstrom")
print(f"cell angle beta: {beta_deg:.1f} degrees")
print(f"cos(beta), sin(beta): {np.cos(beta):.5f}, {np.sin(beta):.5f}")
print(f"copper K-alpha-1 wavelength: {wavelength:.5f} angstrom")
print(f"photon energy: {photon_energy:.1f} eV")
print(f"1/(a sin beta)^2: {a_star2:.6f} angstrom^-2")
print(f"1/b^2: {b_star2:.6f} angstrom^-2")
print(f"1/(c sin beta)^2: {c_star2:.6f} angstrom^-2")
print(f"cross term for h l = +1: {cross_term:.6f} angstrom^-2")
for n in planes:
    print(f"{n} 1/d^2: {d[n]**-2:.6f} angstrom^-2")
    print(f"{n} spacing d: {d[n]:.4f} angstrom")
    print(f"{n} sin(theta): {wavelength / (2*d[n]):.5f}")
    print(f"{n} theta: {angle[n]/2:.3f} degrees")
    print(f"{n} peak two_theta: {angle[n]:.3f} degrees")
    print(f"{n} hafnium sum, largest possible 4: {hf_sum[n]:.2f}")
    print(f"{n} rounding of cell data: +-{rounding[n]:.3f} degrees")
    print(f"{n} K-alpha-2 shift: {alpha2[n]:+.3f} degrees")
    print(f"{n} width of {thickness_nm:.0f} nm film: {width[n]:.2f} degrees")
    print(f"{n} shift, spacing +{100*strain:.1f} %: {strained[n]:+.3f} degrees")
    print(f"{n} shift, {warming:.0f} K warmer: {warmed[n]:+.3f} degrees")
    print(f"{n} grazing refraction shift: {refracted[n]:+.3f} degrees")
print(f"peak separation: {angle['(111)'] - angle['(-111)']:.3f} degrees")
print(f"merged peak at beta = 90: {peak((1, 1, 1), right):.3f} degrees")
print(f"oxygen bound in hafnium units: {oxygen_bound:.2f}")
print("rough hafnium coordinates x, y, z:", x, y, z)
print("rough orthorhombic lengths:", *ortho[:3], "angstrom")
print(f"orthorhombic (111) peak: {ortho_peak:.2f} degrees")
print(f"gap from orthorhombic to monoclinic (111): {gap:.2f} degrees")
print(f"thickness where width equals this gap: {limit_nm:.1f} nm")
print(f"size-width shape factor K: {shape_factor:.3f}")
print(f"rough K-alpha-2 wavelength: {wave_2:.4f} angstrom")
print(f"rough expansion coefficient: {expansion:.1e} per K")
print(f"cell volume: {volume:.2f} angstrom^3; electrons: {electrons}")
print(f"refractive decrement delta: {delta:.2e}")
print(f"grazing incidence angle: {incidence_deg:.1f} degrees")
print(f"critical angle: {np.degrees(np.sqrt(2*delta)):.3f} degrees")
print(f"short-form refraction shift: {short_form:.3f} degrees")
print("all good")
```

Printed output:

```
cell lengths a, b, c: 5.12, 5.17, 5.29 angstrom
cell angle beta: 99.2 degrees
cos(beta), sin(beta): -0.15988, 0.98714
copper K-alpha-1 wavelength: 1.54059 angstrom
photon energy: 8047.8 eV
1/(a sin beta)^2: 0.039148 angstrom^-2
1/b^2: 0.037413 angstrom^-2
1/(c sin beta)^2: 0.036672 angstrom^-2
cross term for h l = +1: 0.012116 angstrom^-2
(-111) 1/d^2: 0.101117 angstrom^-2
(-111) spacing d: 3.1448 angstrom
(-111) sin(theta): 0.24495
(-111) theta: 14.179 degrees
(-111) peak two_theta: 28.357 degrees
(-111) hafnium sum, largest possible 4: 3.53
(-111) rounding of cell data: +-0.035 degrees
(-111) K-alpha-2 shift: +0.072 degrees
(-111) width of 10 nm film: 0.81 degrees
(-111) shift, spacing +0.5 %: -0.144 degrees
(-111) shift, 60 K warmer: -0.010 degrees
(-111) grazing refraction shift: +0.235 degrees
(111) 1/d^2: 0.125348 angstrom^-2
(111) spacing d: 2.8245 angstrom
(111) sin(theta): 0.27272
(111) theta: 15.826 degrees
(111) peak two_theta: 31.652 degrees
(111) hafnium sum, largest possible 4: 3.85
(111) rounding of cell data: +-0.043 degrees
(111) K-alpha-2 shift: +0.080 degrees
(111) width of 10 nm film: 0.81 degrees
(111) shift, spacing +0.5 %: -0.162 degrees
(111) shift, 60 K warmer: -0.012 degrees
(111) grazing refraction shift: +0.235 degrees
peak separation: 3.295 degrees
merged peak at beta = 90: 29.782 degrees
oxygen bound in hafnium units: 0.89
rough hafnium coordinates x, y, z: 0.276 0.04 0.208
rough orthorhombic lengths: 5.24 5.01 5.05 angstrom
orthorhombic (111) peak: 30.35 degrees
gap from orthorhombic to monoclinic (111): 1.30 degrees
thickness where width equals this gap: 6.2 nm
size-width shape factor K: 0.886
rough K-alpha-2 wavelength: 1.5444 angstrom
rough expansion coefficient: 6.0e-06 per K
cell volume: 138.23 angstrom^3; electrons: 352
refractive decrement delta: 2.71e-05
grazing incidence angle: 0.5 degrees
critical angle: 0.422 degrees
short-form refraction shift: 0.232 degrees
all good
```
